# The angular-overlap setting: d-level matrices for arbitrary halide positions: a numerical check

```python
# Result under test: the angular-overlap matrix of terminal halides is
#   V = sum over ligands of D(R) diag(e_sigma, e_pi, e_pi, 0, 0) D(R)^T,
# and a trigonal bipyramid of equal ligands has E(dz2) = 11/4 e_sigma.
# R: rotation taking z to the metal-ligand direction n; D: its 5x5 matrix
# in the real d orbitals, ordered z2, xz, yz, xy, x2-y2.
# e_sigma, e_pi: single-ligand energies, relative to the free d level.
# Q: traceless symmetric tensors representing the five d orbitals.
import numpy as np
import sympy as sp
from scipy import constants as const

names = ["z2", "xz", "yz", "xy", "x2-y2"]
Q_exact = [
    sp.diag(-1, -1, 2) / sp.sqrt(6),
    sp.Matrix([[0, 0, 1], [0, 0, 0], [1, 0, 0]]) / sp.sqrt(2),
    sp.Matrix([[0, 0, 0], [0, 0, 1], [0, 1, 0]]) / sp.sqrt(2),
    sp.Matrix([[0, 1, 0], [1, 0, 0], [0, 0, 0]]) / sp.sqrt(2),
    sp.diag(1, -1, 0) / sp.sqrt(2)]
Q = np.array([np.array(q.tolist(), dtype=float) for q in Q_exact])


def local_frame(position):
    n = np.asarray(position, float)
    n = n / np.linalg.norm(n)
    helper = np.eye(3)[np.argmin(np.abs(n))]
    e1 = np.cross(helper, n)
    e1 /= np.linalg.norm(e1)
    return np.column_stack([e1, np.cross(n, e1), n])


def d_rotation(R):
    return np.einsum("aij,bji->ab", Q, R @ Q @ R.T)


def aom_matrix(positions, e_sigma, e_pi):
    count = len(positions)
    sigmas = np.broadcast_to(e_sigma, count)
    pis = np.broadcast_to(e_pi, count)
    V = np.zeros((5, 5))
    for position, es, ep in zip(positions, sigmas, pis):
        D = d_rotation(local_frame(position))
        V += D @ np.diag([es, ep, ep, 0, 0]) @ D.T
    return V


# Independent road: explicit normalized d functions and sphere quadrature.
def d_functions(points):
    x, y, z = points.T
    c = np.sqrt(15 / (4 * np.pi))
    return np.array([np.sqrt(5 / (16 * np.pi)) * (3 * z**2 - 1),
                     c * x * z, c * y * z, c * x * y,
                     c * (x**2 - y**2) / 2])


nodes, node_weights = np.polynomial.legendre.leggauss(8)
angles = 2 * np.pi * np.arange(16) / 16
cos_t, phi = np.meshgrid(nodes, angles, indexing="ij")
sin_t = np.sqrt(1 - cos_t**2)
sphere = np.column_stack([(sin_t * np.cos(phi)).ravel(),
                          (sin_t * np.sin(phi)).ravel(), cos_t.ravel()])
weights = np.repeat(node_weights, 16) * 2 * np.pi / 16


def quadrature_rotation(R):
    return (d_functions(sphere) * weights) @ d_functions(sphere @ R).T


rng = np.random.default_rng(7)
random_ligands = rng.normal(size=(6, 3))
assert np.allclose(quadrature_rotation(np.eye(3)), np.eye(5), atol=1e-12)
max_rotation_error = 0.0
for position in random_ligands:
    R = local_frame(position)
    n = R[:, 2]
    D_quad = quadrature_rotation(R)
    error = np.max(np.abs(D_quad - d_rotation(R)))
    max_rotation_error = max(max_rotation_error, error)
    q = np.einsum("i,aij,j->a", n, Q, n)
    assert np.allclose(D_quad[:, 0], np.sqrt(1.5) * q, atol=1e-12)
    for column in (0, 1):
        F_pi = np.sqrt(2) * np.einsum("i,aij,j->a", R[:, column], Q, n)
        assert np.allclose(D_quad[:, column + 1], F_pi, atol=1e-12)
    closed_pi = 2 * ((Q @ n) @ (Q @ n).T - np.outer(q, q))
    pi_quad = D_quad[:, 1:3] @ D_quad[:, 1:3].T
    assert np.allclose(pi_quad, closed_pi, atol=1e-12)
    # A twist about the bond matters only if the two pi energies differ.
    c, s = np.cos(0.6), np.sin(0.6)
    twist = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])
    D_twist = quadrature_rotation(R @ twist)
    equal = np.diag([3.0, 1.0, 1.0, 0, 0])
    unequal = np.diag([3.0, 1.0, 0.2, 0, 0])
    assert np.allclose(D_quad @ equal @ D_quad.T,
                       D_twist @ equal @ D_twist.T, atol=1e-12)
    assert np.max(np.abs(D_quad @ unequal @ D_quad.T
                         - D_twist @ unequal @ D_twist.T)) > 0.01
assert max_rotation_error < 1e-12

# Exact trigonal-bipyramid coefficients from the frame-free expression.
root3 = sp.sqrt(3)
half = sp.Rational(1, 2)
tbp_exact = [sp.Matrix([0, 0, 1]), sp.Matrix([0, 0, -1]),
             sp.Matrix([1, 0, 0]), sp.Matrix([-half, root3 / 2, 0]),
             sp.Matrix([-half, -root3 / 2, 0])]
sigma_exact, pi_exact = sp.zeros(5, 5), sp.zeros(5, 5)
for n in tbp_exact:
    q = [(n.T * tensor * n)[0] for tensor in Q_exact]
    for a in range(5):
        for b in range(5):
            sigma_exact[a, b] += sp.Rational(3, 2) * q[a] * q[b]
            dot = (Q_exact[a] * n).dot(Q_exact[b] * n)
            pi_exact[a, b] += 2 * (dot - q[a] * q[b])
sigma_exact = sigma_exact.applyfunc(sp.simplify)
pi_exact = pi_exact.applyfunc(sp.simplify)
assert sigma_exact[0, 0] == sp.Rational(11, 4) and pi_exact[0, 0] == 0
assert sigma_exact.is_diagonal() and pi_exact.is_diagonal()
r = sp.Rational
assert list(sigma_exact.diagonal()) == [r(11, 4), 0, 0, r(9, 8), r(9, 8)]
assert list(pi_exact.diagonal()) == [0, r(7, 2), r(7, 2), r(3, 2), r(3, 2)]

tbp = np.array([np.array(n.tolist(), dtype=float).ravel()
                for n in tbp_exact])
quad_sigma = sum(np.outer(D[:, 0], D[:, 0]) for D in
                 [quadrature_rotation(local_frame(n)) for n in tbp])
assert abs(quad_sigma[0, 0] - 11 / 4) < 1e-12
assert np.allclose(quad_sigma, aom_matrix(tbp, 1, 0), atol=1e-12)

# Worked parameters, in cm^-1.
e_sigma, e_pi = 6000.0, 1000.0
V = aom_matrix(tbp, e_sigma, e_pi)
levels = np.linalg.eigvalsh(V)
off_diagonal = np.max(np.abs(V - np.diag(np.diag(V))))
assert off_diagonal < 1e-8

# Trace, covariance, and standard cubic geometries.
V_random = aom_matrix(random_ligands, e_sigma, e_pi)
assert np.isclose(np.trace(V_random), 6 * (e_sigma + 2 * e_pi))
turn = local_frame([0.3, -0.7, 0.5])
D_turn = quadrature_rotation(turn)
V_turned = aom_matrix(random_ligands @ turn.T, e_sigma, e_pi)
assert np.allclose(V_turned, D_turn @ V_random @ D_turn.T, atol=1e-7)
octahedron = np.vstack([np.eye(3), -np.eye(3)])
tetrahedron = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
V_oct = aom_matrix(octahedron, e_sigma, e_pi)
V_tet = aom_matrix(tetrahedron, e_sigma, e_pi)
split_oct = V_oct[0, 0] - V_oct[3, 3]
split_tet = V_tet[0, 0] - V_tet[3, 3]
assert np.isclose(split_oct, 3 * e_sigma - 4 * e_pi)
assert np.isclose(split_tet, -4 * split_oct / 9)

# The same molecule with its threefold axis along x.
cyclic = np.array([[0, 0, 1], [1, 0, 0], [0, 1, 0]], float)
sigma_x_axis = aom_matrix(tbp @ cyclic.T, 1, 0)
assert np.isclose(np.linalg.eigvalsh(sigma_x_axis)[-1], 11 / 4)
assert abs(sigma_x_axis[0, 0] - 11 / 4) > 0.1


# Explicit metal-ligand Hamiltonian: five d and three p orbitals per halide.
def full_d_levels(positions, es, ep, gap):
    size = 5 + 3 * len(positions)
    H = np.zeros((size, size))
    H[5:, 5:] = -gap * np.eye(size - 5)
    for k, position in enumerate(positions):
        R = local_frame(position)
        D = quadrature_rotation(R)
        B = np.sqrt(es * gap) * np.outer(D[:, 0], R[:, 2])
        B += np.sqrt(ep * gap) * (D[:, 1:3] @ R[:, :2].T)
        H[:5, 5 + 3 * k:8 + 3 * k] = B
        H[5 + 3 * k:8 + 3 * k, :5] = B.T
    return np.linalg.eigvalsh(H)[-5:]


gap = 40000.0
for positions in (tbp, random_ligands):
    lam = np.linalg.eigvalsh(aom_matrix(positions, e_sigma, e_pi))
    predicted = (-gap + np.sqrt(gap**2 + 4 * gap * lam)) / 2
    assert np.allclose(full_d_levels(positions, e_sigma, e_pi, gap),
                       predicted, atol=1e-6)
    weak = full_d_levels(positions, e_sigma * 1e-4, e_pi * 1e-4, gap)
    assert np.allclose(weak * 1e4, lam, rtol=2e-4)
saturated = full_d_levels(tbp, e_sigma, e_pi, gap)

# Bent geometry on the way to a square pyramid, pivot ligand along x.
axial_angle, equatorial_angle = np.radians([95.0, 115.0])
ca, sa = np.cos(axial_angle), np.sin(axial_angle)
ce, se = np.cos(equatorial_angle), np.sin(equatorial_angle)
bent = np.array([[ca, 0, sa], [ca, 0, -sa], [1, 0, 0],
                 [ce, se, 0], [ce, -se, 0]])
V_bent = aom_matrix(bent, e_sigma, e_pi)
bent_levels = np.linalg.eigvalsh(V_bent)
assert np.isclose(bent_levels.sum(), levels.sum())

# Axial bonds with parameters ten percent weaker.
axial_factor = 0.9
factors = np.array([axial_factor] * 2 + [1.0] * 3)
V_weak_axial = aom_matrix(tbp, e_sigma * factors, e_pi * factors)

# Metal s orbital, coupled through the same sigma lobes.
s_level = 60000.0
sigma_sum = sum(quadrature_rotation(local_frame(n))[:, 0] for n in tbp)
assert np.allclose(sigma_sum, [0.5, 0, 0, 0, 0], atol=1e-12)
H_sd = np.zeros((6, 6))
H_sd[:5, :5] = V
H_sd[5, 5] = s_level
H_sd[:5, 5] = H_sd[5, :5] = e_sigma * sigma_sum
sd_shift = np.linalg.eigvalsh(H_sd)[4] - levels[-1]
second_order = -(e_sigma / 2)**2 / (s_level - levels[-1])
assert np.isclose(sd_shift, second_order, rtol=0.02)

# Spin-orbit coupling for one d electron.
zeta = 200.0
J = np.array([[[0, 0, 0], [0, 0, -1], [0, 1, 0]],
              [[0, 0, 1], [0, 0, 0], [-1, 0, 0]],
              [[0, -1, 0], [1, 0, 0], [0, 0, 0]]], float)
L = np.array([1j * np.einsum("aij,bji->ab", Q, j @ Q - Q @ j) for j in J])
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])
assert np.allclose(sum(l @ l for l in L), 6 * np.eye(5))
S = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]]) / 2
H_so = np.kron(V, np.eye(2)) + zeta * sum(np.kron(l, s)
                                          for l, s in zip(L, S))
so_levels = np.linalg.eigvalsh(H_so)
so_split = so_levels[2] - so_levels[0]
assert abs(so_split - zeta) < 0.1 * zeta

temperature = 400.0
wavenumber_joule = const.h * const.c * 100
thermal = const.k * temperature / wavenumber_joule
to_eV = wavenumber_joule / const.e


def row(values, digits=4):
    return " ".join(f"{v:.{digits}f}" for v in np.round(values, digits) + 0.0)


print("d order:", ", ".join(names))
print(f"largest rotation-matrix error: {max_rotation_error:.1e}")
print("TBP sigma diagonal / e_sigma:", list(sigma_exact.diagonal()))
print("TBP pi diagonal / e_pi:", list(pi_exact.diagonal()))
print(f"TBP z2 sigma by quadrature / e_sigma: {quad_sigma[0, 0]:.6f}")
print("TBP z2 sigma amplitudes, 2 axial then 3 equatorial:")
print(" ", row([d_rotation(local_frame(n))[0, 0] for n in tbp]))
print(f"z2 diagonal, threefold axis on x: {sigma_x_axis[0, 0]:.5f} e_sigma")
frame = local_frame(tbp[3])
D_one = d_rotation(frame)
print("One equatorial ligand, azimuth 120 degrees:")
print("  e1:", row(frame[:, 0]))
print("  e2:", row(frame[:, 1]))
print("  n: ", row(frame[:, 2]))
print("  sigma amplitudes:", row(D_one[:, 0]))
print("  pi-1 amplitudes: ", row(D_one[:, 1]))
print("  pi-2 amplitudes: ", row(D_one[:, 2]))
print(f"e_sigma: {e_sigma:.0f} cm^-1; e_pi: {e_pi:.0f} cm^-1")
print("TBP diagonal (cm^-1):", row(np.diag(V), 1))
print(f"TBP largest off-diagonal: {off_diagonal:.1e} cm^-1")
print(f"TBP trace: {np.trace(V):.1f} cm^-1")
for label, index in (("xz,yz", 1), ("xy,x2-y2", 3), ("z2", 0)):
    print(f"  {label}: {V[index, index]:.1f} cm^-1"
          f" = {V[index, index] * to_eV:.4f} eV")
print(f"Gap xz,yz to xy,x2-y2: {V[3, 3] - V[1, 1]:.1f} cm^-1")
print(f"Octahedral splitting: {split_oct:.1f} cm^-1")
print(f"Tetrahedral splitting: {split_tet:.1f} cm^-1")
print("Bent geometry, angles from pivot ligand on x:")
print(f"  former axial {np.degrees(axial_angle):.0f} deg,"
      f" equatorial {np.degrees(equatorial_angle):.0f} deg")
print("  matrix (cm^-1):")
for values in V_bent:
    print("   ", row(values, 1))
print("  levels (cm^-1):", row(bent_levels, 1))
print(f"  lowest-pair splitting: {bent_levels[1] - bent_levels[0]:.1f} cm^-1")
print(f"Axial parameters times {axial_factor:.1f}:"
      f" z2 = {V_weak_axial[0, 0]:.1f} cm^-1")
print(f"Ligand level below d: {gap:.0f} cm^-1")
print("  levels beyond second order (cm^-1):", row(saturated, 1))
print(f"  z2 change: {saturated[-1] - levels[-1]:.1f} cm^-1")
print(f"Metal s level: {s_level:.0f} cm^-1; s sigma energy = e_sigma")
print(f"  s-d coupling: {H_sd[0, 5]:.1f} cm^-1")
print(f"  z2 shift by s mixing: {sd_shift:.1f} cm^-1")
print(f"Spin-orbit constant: {zeta:.0f} cm^-1")
print(f"  lowest-pair splitting: {so_split:.1f} cm^-1")
print(f"Thermal energy at {temperature:.0f} K: {thermal:.1f} cm^-1")
print("every check passed")
```

Running it gives:

```
d order: z2, xz, yz, xy, x2-y2
largest rotation-matrix error: 2.6e-15
TBP sigma diagonal / e_sigma: [11/4, 0, 0, 9/8, 9/8]
TBP pi diagonal / e_pi: [0, 7/2, 7/2, 3/2, 3/2]
TBP z2 sigma by quadrature / e_sigma: 2.750000
TBP z2 sigma amplitudes, 2 axial then 3 equatorial:
  1.0000 1.0000 -0.5000 -0.5000 -0.5000
z2 diagonal, threefold axis on x: 1.53125 e_sigma
One equatorial ligand, azimuth 120 degrees:
  e1: -0.8660 -0.5000 0.0000
  e2: 0.0000 0.0000 1.0000
  n:  -0.5000 0.8660 0.0000
  sigma amplitudes: -0.5000 0.0000 0.0000 -0.7500 -0.4330
  pi-1 amplitudes:  0.0000 0.0000 0.0000 -0.5000 0.8660
  pi-2 amplitudes:  0.0000 -0.5000 0.8660 0.0000 0.0000
e_sigma: 6000 cm^-1; e_pi: 1000 cm^-1
TBP diagonal (cm^-1): 16500.0 3500.0 3500.0 8250.0 8250.0
TBP largest off-diagonal: 9.1e-13 cm^-1
TBP trace: 40000.0 cm^-1
  xz,yz: 3500.0 cm^-1 = 0.4339 eV
  xy,x2-y2: 8250.0 cm^-1 = 1.0229 eV
  z2: 16500.0 cm^-1 = 2.0457 eV
Gap xz,yz to xy,x2-y2: 4750.0 cm^-1
Octahedral splitting: 14000.0 cm^-1
Tetrahedral splitting: -6222.2 cm^-1
Bent geometry, angles from pivot ligand on x:
  former axial 95 deg, equatorial 115 deg
  matrix (cm^-1):
    16273.3 0.0 0.0 0.0 793.9
    0.0 3568.3 0.0 0.0 0.0
    0.0 0.0 3627.6 0.0 0.0
    0.0 0.0 0.0 7123.0 0.0
    793.9 0.0 0.0 0.0 9407.8
  levels (cm^-1): 3568.3 3627.6 7123.0 9317.2 16363.9
  lowest-pair splitting: 59.3 cm^-1
Axial parameters times 0.9: z2 = 15300.0 cm^-1
Ligand level below d: 40000 cm^-1
  levels beyond second order (cm^-1): 3237.9 3237.9 7018.5 7018.5 12557.6
  z2 change: -3942.4 cm^-1
Metal s level: 60000 cm^-1; s sigma energy = e_sigma
  s-d coupling: 3000.0 cm^-1
  z2 shift by s mixing: -205.9 cm^-1
Spin-orbit constant: 200 cm^-1
  lowest-pair splitting: 195.6 cm^-1
Thermal energy at 400 K: 278.0 cm^-1
every check passed
```
